\section*{Rotating-Compensator Ellipsometer: Harmonic Signals and the Sign of Delta}

\section{Two films that look alike}

Suppose an ellipsometer returns $\Psi$ and $\cos\Delta$, but not the sign of $\Delta$. A transparent film of aluminium nitride on sapphire, 60 nm thick, then gives the same reading as one of 108.5 nm at the wavelength and angle used below. No improvement in the precision of $\cos\Delta$ separates them, because the two films differ in the sign of $\Delta$ and in nothing else that the instrument records.

A rotating compensator removes this ambiguity. Its detector signal has a second and a fourth harmonic of the compensator angle. The fourth, with the constant term, gives $\cos\Delta$; the second gives $\sin\Delta$. The second harmonic alone fixes the sign of $\Delta$, but does not distinguish $\Delta$ from $180^\circ-\Delta$. Both together fix the angle in all four quadrants, provided that the fast axis of the compensator is known.

\section{Arrangement and conventions}

Light passes a polarizer at azimuth $P$, is reflected by the sample, passes a compensator with its fast axis at azimuth $C$, and reaches the detector through an analyzer at azimuth $A$. Only $C$ changes during a measurement. With $C=\Omega t$, the harmonics lie at the frequencies $2\Omega$ and $4\Omega$.

In both beams the axes $(p,s,k)$ are right-handed, with $k$ along the propagation direction. Azimuths run from $p$ towards $s$. Fields are $\mathrm{Re}[E\,e^{i\omega t}]$, and the sample is described by
\begin{equation}
\rho=\frac{r_p}{r_s}=\tan\Psi\,e^{i\Delta}.
\end{equation}
The opposite time convention, $e^{-i\omega t}$, replaces every complex amplitude by its conjugate and so reverses the sign of $\Delta$. A quoted sign has meaning only with its convention.

The optical parts are ideal: the polarizers are perfect, and the compensator transmits both axes equally. Its slow component lags by the retardance $\delta$ and is multiplied by $e^{-i\delta}$. Irradiance is $\tfrac12\varepsilon_0c|E|^2$; we divide by its value behind the polarizer, so the constants cancel and the incident amplitude is 1.

\section{The light leaving the sample}

The polarizer supplies the components $\cos P$ and $\sin P$. After reflection by an isotropic sample,
\begin{equation}
E_p=r_p\cos P,\qquad E_s=r_s\sin P .
\end{equation}
We define the Stokes parameters
\begin{equation}
\begin{aligned}
S_0&=|E_p|^2+|E_s|^2,\qquad S_1=|E_p|^2-|E_s|^2,\\
S_2+iS_3&=2E_pE_s^* .
\end{aligned}
\end{equation}
Since $r_pr_s^*=\rho|r_s|^2$ and $2\sin P\cos P=\sin2P$,
\begin{equation}
S_2+iS_3=|r_s|^2\tan\Psi\,\sin2P\;e^{i\Delta}. \label{phase}
\end{equation}
Thus $S_2$ carries $\cos\Delta$ and $S_3$ carries $\sin\Delta$, with a common factor whose sign is that of $\sin2P$. If $P$ is $0$ or $90^\circ$, or if $r_p$ or $r_s$ vanishes, both are zero and $\Delta$ cannot be measured.

\section{The detector signal}

Along the fast and slow axes the components are
\begin{equation}
\begin{aligned}
E_f&=E_p\cos C+E_s\sin C,\\
E_l&=-E_p\sin C+E_s\cos C .
\end{aligned}
\end{equation}
Their squared magnitudes follow from $\cos^2C=\tfrac12(1+\cos2C)$ and $2\sin C\cos C=\sin2C$:
\begin{equation}
\begin{aligned}
|E_f|^2&=\tfrac12(S_0+S_1\cos2C+S_2\sin2C),\\
|E_l|^2&=\tfrac12(S_0-S_1\cos2C-S_2\sin2C).
\end{aligned}
\end{equation}
For the product we use $E_pE_s^*=\tfrac12(S_2+iS_3)$ and its conjugate:
\begin{align}
E_fE_l^*&=(|E_s|^2-|E_p|^2)\sin C\cos C\nonumber\\
&\quad+E_pE_s^*\cos^2C-E_sE_p^*\sin^2C\nonumber\\
&=\tfrac12(-S_1\sin2C+S_2\cos2C+iS_3).
\end{align}
The two terms in $S_3$ add up with $\cos^2C+\sin^2C=1$. The circular part of the light is therefore independent of how the axes are turned.

The analyzer lies at the angle $A-C$ from the fast axis, so it passes
\begin{equation}
E_A=\cos(A-C)E_f+\sin(A-C)e^{-i\delta}E_l .
\end{equation}
In $I=|E_A|^2$ the cross term is $\sin2(A-C)\,\mathrm{Re}(E_fE_l^*e^{i\delta})$; the exponent changes sign because the slow component is conjugated. From $\mathrm{Re}(iS_3e^{i\delta})=-S_3\sin\delta$ we obtain
\begin{align}
2I&=S_0+\cos2(A-C)\,[S_1\cos2C+S_2\sin2C]\nonumber\\
&\quad+\sin2(A-C)\,[(-S_1\sin2C+S_2\cos2C)\cos\delta\nonumber\\
&\qquad\qquad\qquad\quad-S_3\sin\delta]. \label{raw}
\end{align}

To separate the harmonics, put $u=2C$ and $v=2A-2C$. Then $u+v=2A$ and $u-v=4C-2A\equiv w$, and
\begin{equation}
\begin{aligned}
\cos v\cos u&=\tfrac12(\cos2A+\cos w),\\
\cos v\sin u&=\tfrac12(\sin2A+\sin w),\\
\sin v\sin u&=\tfrac12(\cos w-\cos2A),\\
\sin v\cos u&=\tfrac12(\sin2A-\sin w).
\end{aligned}
\end{equation}
The factor multiplying $S_1$ in \eqref{raw} becomes
\begin{equation}
\tfrac12(1+\cos\delta)\cos2A+\tfrac12(1-\cos\delta)\cos w ,
\end{equation}
and that of $S_2$ is the same with sines of $2A$ and $w$. With $h=\sin^2(\delta/2)=\tfrac12(1-\cos\delta)$,
\begin{align}
2I&=S_0+(1-h)(S_1\cos2A+S_2\sin2A)\nonumber\\
&\quad+S_3\sin\delta\,\sin(2C-2A)\nonumber\\
&\quad+h[S_1\cos(4C-2A)+S_2\sin(4C-2A)]. \label{signal}
\end{align}
The minus sign before $S_3$ has been absorbed by reversing the argument of the sine.

\section{Coefficients and their inversion}

Write $I=a_0+a_2\cos2C+b_2\sin2C+a_4\cos4C+b_4\sin4C$. Expanding the sines and cosines of differences in \eqref{signal} gives
\begin{equation}
\begin{aligned}
a_0&=\tfrac12[S_0+(1-h)(S_1\cos2A+S_2\sin2A)],\\
a_2&=-\tfrac12S_3\sin\delta\sin2A,\\
b_2&=\tfrac12S_3\sin\delta\cos2A,\\
a_4&=\tfrac12h(S_1\cos2A-S_2\sin2A),\\
b_4&=\tfrac12h(S_1\sin2A+S_2\cos2A).
\end{aligned}\label{coef}
\end{equation}
These formulas were tested on 200 random combinations of sample and settings. The signal was computed as the time average of the squared real field, and its coefficients by quadrature over $C$. The largest difference from \eqref{coef} was $4\times10^{-16}$ of $S_0$, which is rounding error.

To isolate $S_1$, multiply $a_4$ by $\cos2A$ and $b_4$ by $\sin2A$ and add: the terms in $S_2$ cancel. The other combinations work in the same way:
\begin{equation}
\begin{aligned}
S_1&=2(a_4\cos2A+b_4\sin2A)/h,\\
S_2&=2(b_4\cos2A-a_4\sin2A)/h,\\
S_3&=2(b_2\cos2A-a_2\sin2A)/\sin\delta,\\
S_0&=2a_0-(1-h)(S_1\cos2A+S_2\sin2A).
\end{aligned}\label{inverse}
\end{equation}
Finally, $S_0-S_1=2|r_s|^2\sin^2P$, while $S_2+iS_3=2\rho|r_s|^2\sin P\cos P$. Their ratio is $\rho\cot P$, so
\begin{equation}
\rho=\tan P\,\frac{S_2+iS_3}{S_0-S_1}. \label{rho}
\end{equation}
The phase of this complex number is $\Delta$, with its quadrant. The sign of $P$ is included automatically.

\section{What each harmonic knows}

For fully polarized light $S_0^2-S_1^2=4|E_p|^2|E_s|^2=S_2^2+S_3^2$. The constant and the fourth harmonic therefore give
\begin{equation}
\cos\Delta=\mathrm{sgn}(\sin2P)\,\frac{S_2}{\sqrt{S_0^2-S_1^2}},
\end{equation}
but they contain $S_3$ only through its square. Replacing $\Delta$ by $-\Delta$ at fixed $\Psi$ reverses $a_2$ and $b_2$ and leaves the other three coefficients unchanged.

Replacing $\Delta$ by $180^\circ-\Delta$ keeps $\sin\Delta$, and hence the whole second harmonic, but reverses $S_2$ and so changes the fourth. The sign follows from
\begin{equation}
\mathrm{sgn}(\sin\Delta)=\mathrm{sgn}(S_3\sin2P).
\end{equation}
At $\Delta=0$ or $180^\circ$ the second harmonic vanishes and there is no sign to determine.

The division of labour also governs precision. With $R=|S_2+iS_3|$ and $\sin2P>0$, small errors of the Stokes parameters give
\begin{equation}
d\Delta=\frac{\cos\Delta\,dS_3-\sin\Delta\,dS_2}{R}. \label{error}
\end{equation}
Near $\Delta=0$ the measurement rests on the second harmonic. A value derived from $\cos\Delta$ alone would there suffer from the factor $1/\sin\Delta$ in $d\Delta=-d(\cos\Delta)/\sin\Delta$.

\section{Choice of compensator}

The amplitudes of the two harmonics are
\begin{equation}
\tfrac12|S_3\sin\delta|\quad\text{and}\quad \tfrac12h\sqrt{S_1^2+S_2^2}.
\end{equation}
A quarter-wave compensator has $\sin\delta=1$ and $h=\tfrac12$, and both are present. A half-wave compensator has $h=1$ but $\sin\delta=0$: the fourth harmonic is at its largest, while the sign of $\Delta$ is lost. For small retardance, $\sin\delta\simeq\delta$ and $h\simeq\delta^2/4$. The second harmonic then falls linearly and the fourth quadratically, so the information on $\cos\Delta$ fades first.

Beyond $\delta=180^\circ$, $\sin\delta$ is negative. In a spectroscopic instrument whose retardance crosses this value, the second harmonic changes sign there although the sample has not changed. The calibration must supply the correct branch of $\delta$, not just $\cos\delta$.

\section{The calibration that fixes the sign}

Let the true compensator azimuth be $C+\varepsilon$ when the scale reads $C$. The second harmonic acquires the phase $2\varepsilon$ and the fourth $4\varepsilon$. For $\varepsilon=90^\circ$ these phases are $180^\circ$ and $360^\circ$: the second harmonic is reversed and the fourth is unchanged. The instrument then reports $\rho^*$ in place of $\rho$. This error is the exchange of fast and slow axes. An offset of $180^\circ$ is harmless.

If the compensator transmits both axes equally, as assumed here, a straight-through measurement without a sample cannot find the exchange. The light is linear, so $S_3=0$ and there is no second harmonic to be reversed. What remains depends on $4\varepsilon$ and on $h$, which is even in $\delta$. A sample with a known sign of $\Delta$ settles the question, for example a film whose thickness has been established by another method.

Small offsets are easier to detect. The combination $a_2\cos2A+b_2\sin2A$ vanishes in \eqref{coef}, whereas with an offset it equals $\tfrac12S_3\sin\delta\sin2\varepsilon$. It should be zero for a sample with sizeable $S_3$. The test compares the compensator with the analyzer: if the true analyzer azimuth is $A+\eta$, the sine becomes $\sin2(\varepsilon-\eta)$, so equal offsets cancel. It also relies on equal transmission of the two axes; in the example below, a slow-axis amplitude lower by 1\% looks like an offset of $-0.85^\circ$. It is also zero at $\varepsilon=90^\circ$, so it does not replace the reference sample.

\section{Why a transparent film has a twin}

Take air, film and substrate as media 0, 1 and 2, all lossless and isotropic, at incidence angle $\varphi$. In units of the vacuum wavenumber, the normal wavenumber in medium $j$ is $N_j=\sqrt{n_j^2-\sin^2\varphi}$. For $s$ light we follow the tangential electric field, for $p$ light the tangential magnetic field. The second continuous quantity is proportional to $q_j$ times the difference of forward and backward waves, with $q_j=N_j$ for $s$ and $q_j=N_j/n_j^2$ for $p$. At one interface,
\begin{equation}
1+r=t,\quad q_0(1-r)=q_1t\;\Rightarrow\; r=\frac{q_0-q_1}{q_0+q_1}.
\end{equation}
From the other side the coefficients are $r'=-r$ and $t'=1-r$, so $tt'=1-r^2$. In right-handed axes the magnetic ratio for $p$ light is also $r_p$.

Let $a$ and $b$ be the reflection coefficients of the upper and lower film interfaces, and $X=\exp(-4\pi iN_1d/\lambda)$ the phase factor of a round trip. Summing the multiple reflections gives
\begin{equation}
r=a+(1-a^2)bX\sum_{m=0}^{\infty}(-abX)^m=\frac{a+bX}{1+abX}. \label{airy}
\end{equation}
Here $a$ and $b$ are real. The thickness enters through $X=e^{-2\pi id/D}$, with $D=\lambda/(2N_1)$. Replacing $d$ by $D-d$ turns $X$ into $X^*$, hence $r_p$, $r_s$ and $\rho$ into their conjugates. The twins share $\Psi$ and $\cos\Delta$ and have opposite $\Delta$.

\section{Worked example: AlN on sapphire}

We take $\lambda=633$ nm, $\varphi=70^\circ$ and the rough typical indices 2.10 for AlN and 1.77 for sapphire. The settings are $P=20^\circ$, $A=30^\circ$ and $\delta=90^\circ$. The film has $d=60$ nm, and light from the back of the substrate is suppressed. Then $N_1=\sqrt{2.10^2-\sin^270^\circ}=1.878$, and
\begin{equation}
D=\frac{633\ \text{nm}}{2\times1.878}=168.5\ \text{nm},\qquad D-d=108.5\ \text{nm}.
\end{equation}
The simulated coefficients, in $10^{-3}$ of the incident irradiance, are
\begin{equation}
\begin{aligned}
a_0&=34.706,& a_2&=10.142,& b_2&=-5.856,\\
a_4&=-14.155,& b_4&=-7.904.
\end{aligned}
\end{equation}
With $\cos2A=0.5$, $\sin2A=0.8660$, $h=0.5$ and $\sin\delta=1$, equation \eqref{inverse} gives, in the same unit,
\begin{equation}
\begin{aligned}
S_1&=4(-7.078-6.845)=-55.69,\\
S_2&=4(-3.952+12.259)=33.2,\\
S_3&=2(-2.928-8.783)=-23.42,\\
S_0&=69.41-0.5(-27.85+28.77)=68.95.
\end{aligned}
\end{equation}
From \eqref{rho},
\begin{equation}
\rho=0.3640\,\frac{33.22-23.42i}{68.95+55.69}=0.0970-0.0684i,
\end{equation}
so $\Psi=6.77^\circ$ and $\Delta=-35.2^\circ$. For the 108.5 nm film, $a_2$ and $b_2$ are reversed, the other coefficients are the same, and $\Delta=+35.2^\circ$.

To return to thickness, divide \eqref{airy} for $p$ by that for $s$ and clear the denominators. This gives a quadratic in $X$:
\begin{equation}
\rho(a_s+b_sX)(1+a_pb_pX)=(a_p+b_pX)(1+a_sb_sX).
\end{equation}
A lossless film requires $|X|=1$. One root satisfies this and yields 60.0 nm; the other has modulus 14.2 and is rejected. If the compensator scale is wrong by $90^\circ$, the same film is reported as 108.5 nm. The sign selects the thickness within one period; whole multiples of $D$ have to be excluded by further information, such as growth data, another wavelength or another angle of incidence.

\section{How safe is the sign?}

The following changes were applied one at a time, with the other settings held fixed and the nominal instrument model used in the analysis. They shift $\Delta$ of the 60 nm film by:
\begin{itemize}
\item retardance $+1^\circ$: $+0.47^\circ$;
\item analyzer $+0.1^\circ$: $-0.16^\circ$; compensator $+0.1^\circ$: $+0.31^\circ$;
\item slow-axis amplitude lower by 1\%: $+0.76^\circ$;
\item 32 exposures per turn, uncorrected: $-0.5^\circ$;
\item incidence angle $+0.1^\circ$: $+0.84^\circ$;
\item with the optic axes along the surface normal ($c$-plane), birefringence $n_e-n_o$ of $+0.04$ in AlN: $+2.3^\circ$; of $-0.008$ in sapphire: $+0.6^\circ$;
\item a 2 nm surface layer of index 1.55, standing for roughness: $+3.6^\circ$.
\end{itemize}
The retardance entry follows from \eqref{error}. One degree raises $h$ by 1.75\% and hardly changes $\sin\delta$, so $dS_2/S_2=0.0175$ and $d\Delta=-0.0175\sin\Delta\cos\Delta=0.0082$ rad, or $0.47^\circ$. Finite exposures average the signal over an interval of $C$. They multiply the second harmonic by $\sin(\pi/16)/(\pi/16)=0.994$ and the fourth by $\sin(\pi/8)/(\pi/8)=0.974$; both factors are positive, so the sign survives. The magnitudes in the list sum to about $9.5^\circ$, well below $35^\circ$. The film index is not in the list: 2.05 or 2.15 in place of 2.10 shifts $\Delta$ by $+7.8^\circ$ or $-10.0^\circ$ and $D$ by about 5 nm, which keeps the sign. This margin belongs to a favourable thickness. Over one period $|\Delta|$ peaks at $35.8^\circ$ near 55 nm and its twin thickness, and it is below $9.5^\circ$ under about 10 nm, from about 81 to 88 nm and above about 158 nm.

The back face is a different matter. We take its beam to be incoherent with the front beam, so that Stokes parameters add. This requires a bandwidth well above $\lambda^2$ divided by the path difference, which is about 0.3 nm for a wafer 0.43 mm thick. With a narrow-line laser the two beams can interfere where they overlap, and the bounds below do not hold. Passage in and out through a lossless front multiplies the amplitude by $1-|r|^2$ in magnitude. With back-face coefficients $g_p$ and $g_s$, the ratio of back to front $|S_2+iS_3|$ is at most
\begin{equation}
B=\frac{(1-|r_p|^2)(1-|r_s|^2)|g_pg_s|}{|r_pr_s|\,(1-|r_pr_sg_pg_s|)}=0.77 .
\end{equation}
The last factor sums repeated internal reflections. It differs from 1 by less than 1\%, so the actual ratio lies close to this bound whatever their phases. Birefringence in the thick substrate adds a relative phase of several turns between $p$ and $s$, which depends on the exact wafer thickness; we treat it as unknown. In the complex plane, a vector of relative length $B<1$ turns the sum by at most $\arcsin B=50.6^\circ$. This exceeds $35.2^\circ$, so an untreated back face can reverse the sign if its beam reaches the detector. The bound excludes reversal once the fraction of back-face light left is below $\sin35.2^\circ/0.773=0.75$. With 1\% left, the shift is at most $0.44^\circ$.

AlN layers on sapphire serve as templates for ultraviolet light emitters, with thicknesses from tens of nanometres to micrometres; 60 nm belongs to the thin end. Real layers are birefringent and somewhat rough. In this model, $c$-plane birefringence and a 2 nm surface layer each move $\Delta$ of the 60 nm film by a few degrees, but a 10 nm layer moves it by $24^\circ$ and a 15 nm layer reverses its sign. The birefringence shift grows with thickness, to $+7^\circ$ at $60\ \text{nm}+12D\approx2.1\ \mu$m and $+21^\circ$ at $60\ \text{nm}+24D\approx4.1\ \mu$m. The birefringence also gives $p$ and $s$ light different thickness periods, so real twins are only approximately conjugate. Wafers polished on both sides break the assumption of a suppressed back face, with the much larger possible shift found above. Roughening or index-matching the back protects the sign if little of the back-face light remains. Blocking the back beam does so only with a focused probe, since for a 0.43 mm wafer at $70^\circ$ the beam is displaced by only 0.18 mm. The full set of values is in the numerical output below.

\section*{Computed values}
\begin{verbatim}
largest harmonic error / S0, 200 random cases: 3.9e-16
largest relative error of recovered rho: 1.2e-12
wavelength: 633 nm; incidence: 70 deg
index AlN: 2.10; index sapphire: 1.77
P, A, retardance: 20, 30, 90 deg
thickness period D: 168.53 nm
film 1 and twin thickness: 60.00, 108.53 nm
film 1 rp: -0.07355 +0.04580 i
film 1 rs: -0.72871 -0.04164 i
film 1 rho: 0.09702 -0.06840 i
signals and Stokes parameters in 1e-3 of incident irradiance:
  a0: film 1 34.706, twin 34.706
  a2: film 1 10.142, twin -10.142
  b2: film 1 -5.856, twin 5.856
  a4: film 1 -14.155, twin -14.155
  b4: film 1 -7.904, twin -7.904
  S0: film 1 68.949, twin 68.949
  S1: film 1 -55.691, twin -55.691
  S2: film 1 33.224, twin 33.224
  S3: film 1 -23.423, twin 23.423
film 1 Psi, Delta: 6.770, -35.184 deg
twin Psi, Delta: 6.770, 35.184 deg
recovered thickness, film 1: 60.00 nm; twin: 108.53 nm
modulus of rejected root X, film 1: 14.19
film 1, C wrong by 90 deg: Delta 35.184 deg
film 1, C wrong by 90 deg: thickness 108.53 nm
exposure damping, 2nd: 0.9936; 4th: 0.9746
shift of Delta for film 1:
  retardance +1 deg: +0.470 deg
  analyzer +0.1 deg: -0.158 deg
  compensator +0.1 deg: +0.313 deg
  slow-axis amplitude -1 %: +0.759 deg
  32 exposures per turn: -0.524 deg
  incidence +0.1 deg: +0.842 deg
  AlN ne-no = +0.04: +2.315 deg
  sapphire ne-no = -0.008: +0.584 deg
  2 nm rough layer, n = 1.55: +3.553 deg
back-face / front |S2 + i S3|: 0.773
worst Delta shift, untreated back face: 50.6 deg
back-face fraction at which sign is at risk: 0.75
worst Delta shift, 1 % of back light left: 0.44 deg
\end{verbatim}
